# How wide is the void when a conformal film closes a trench?: verification in Python

```python
"""Void left when a conformal film closes a trench with a narrow mouth.

Result under test: mouth width w, chamber width W > w, chamber height H > w.
The mouth closes at film thickness t = w/2 and the void is W - w wide.
Void height on the axis: H - w/2. Lengths are in nm unless a name says otherwise.
L: neck length, g: gap left in the mouth, P: wall perimeter in cross-section,
beta: reaction probability per wall hit, s: side coverage (chamber/mouth).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.ndimage import distance_transform_edt, label

STEP = 0.5  # grid spacing, nm


def distance_map(half_width, floor_depth, margin=60.0, half_span=90.0):
    """Distance of every node to the bare solid; depth y grows downward."""
    x = np.arange(-round(half_span / STEP), round(half_span / STEP) + 1) * STEP
    y = np.arange(-round(margin / STEP), round((floor_depth + 10) / STEP) + 1) * STEP
    walls = np.array([half_width(depth) for depth in y])
    solid = (y[:, None] >= 0) & (np.abs(x)[None, :] >= walls[:, None])
    solid |= (y[:, None] >= floor_depth)
    return x, y, distance_transform_edt(~solid) * STEP


def closure_thickness(y, dist, neck_length, upper):
    """Film thickness at which the chamber loses contact with the outer gas."""
    below = np.where((y > neck_length)[:, None], dist, -1.0)
    seed = np.unravel_index(np.argmax(below), dist.shape)
    middle = dist.shape[1] // 2
    low, high = 0.0, upper
    for _ in range(32):
        trial = 0.5 * (low + high)
        regions, _count = label(dist > trial)
        joined = regions[seed] > 0 and regions[seed] == regions[0, middle]
        if joined:
            low = trial
        else:
            high = trial
    return high


def empty_width(x, y, dist, thickness, neck_length):
    """Greatest width not yet filled below the neck (symmetric profile)."""
    middle = len(x) // 2
    best = 0.0
    for row in dist[y > neck_length]:
        right = row[middle:]
        open_nodes = np.nonzero(right > thickness)[0]
        if len(open_nodes):
            i = open_nodes[-1]
            part = (right[i] - thickness) / (right[i] - right[i + 1])
            best = max(best, 2 * STEP * (i + part))
    return best


def box_profile(w, W, L):
    return lambda depth: w / 2 if depth <= L else W / 2


def bow_profile(w, W, L, length):
    def half_width(depth):
        if L < depth < L + length:
            return w / 2 + (W - w) / 2 * np.sin(np.pi * (depth - L) / length) ** 2
        return w / 2
    return half_width


def ballistic_run(gap, L, W, H, beta, number, rng):
    """Free flight and diffuse re-emission: mean hits, side flux / outer flux."""
    corners = np.array([[-gap/2, 0], [gap/2, 0], [gap/2, L], [W/2, L],
                        [W/2, L+H], [-W/2, L+H], [-W/2, L], [-gap/2, L]], float)
    edges = np.roll(corners, -1, axis=0) - corners
    tangents = edges / np.linalg.norm(edges, axis=1)[:, None]
    normals = np.column_stack([-tangents[:, 1], tangents[:, 0]])
    place = np.zeros(number, int)  # edge 0 is the open mouth
    pos = corners[0] + rng.random(number)[:, None] * edges[0]
    weight = np.ones(number)
    hits, side_hits = 0, 0.0
    while len(place):
        sine = rng.uniform(-1, 1, len(place))
        cosine = np.sqrt(1 - sine**2)
        way = sine[:, None] * tangents[place] + cosine[:, None] * normals[place]
        rel = corners[None] - pos[:, None]
        with np.errstate(divide="ignore", invalid="ignore"):
            den = way[:, :1] * edges[:, 1] - way[:, 1:] * edges[:, 0]
            path = (rel[..., 0] * edges[:, 1] - rel[..., 1] * edges[:, 0]) / den
            along = (rel[..., 0] * way[:, 1:] - rel[..., 1] * way[:, :1]) / den
        good = (path > 0) & (along > -1e-9) & (along < 1 + 1e-9)
        good[np.arange(len(place)), place] = False
        path = np.where(good, path, np.inf)
        target = np.argmin(path, axis=1)
        length = path[np.arange(len(place)), target]
        assert np.all(np.isfinite(length))
        pos = pos + length[:, None] * way
        stay = target != 0
        pos, place, weight = pos[stay], target[stay], weight[stay]
        hits += len(place)
        side_hits += weight[(place == 3) | (place == 5)].sum()
        weight = weight * (1 - beta)
    return hits / number, side_hits / number * gap / (2 * H)


def flux_ratio(gap, L, P, beta):
    """Cautious estimate of chamber flux / outer flux."""
    transmission = gap / (gap + L)
    return 1 / (1 + beta * P / (gap * transmission))


# ---- worked example: rough typical values, amorphous silicon from silane ----
w, W, L, H = 60.0, 80.0, 40.0, 300.0
temperature, pressure_torr, rate = 823.0, 0.3, 2.0  # K, Torr, nm/min
molecule, rough_gap, coverage = 0.4, 2.0, 0.95
film_density = 2300.0  # kg/m3

void_width, void_height, t_close = W - w, H - w / 2, w / 2

# ---- geometry against the distance map ----
x, y, dist = distance_map(box_profile(w, W, L), L + H)
t_map = closure_thickness(y, dist, L, w)
width_map = empty_width(x, y, dist, t_map, L)
axis = dist[:, len(x) // 2]
height_map = STEP * np.count_nonzero((y > L) & (axis > t_map))
assert abs(t_map - t_close) < 0.01
assert abs(width_map - void_width) < 0.05
assert abs(height_map - void_height) <= 2 * STEP

# early sealing and imperfect side coverage, read from the same map
width_early = empty_width(x, y, dist, (w - rough_gap) / 2, L)
width_thin = empty_width(x, y, dist, coverage * w / 2, L)
assert abs(width_early - (W - w + rough_gap)) < 0.05
assert abs(width_thin - (W - coverage * w)) < 0.05

# another chamber, wider than twice its mouth
w2, W2, H2 = 40.0, 110.0, 120.0
x2, y2, dist2 = distance_map(box_profile(w2, W2, L), L + H2)
t2 = closure_thickness(y2, dist2, L, w2)
width2 = empty_width(x2, y2, dist2, t2, L)
assert abs(t2 - w2 / 2) < 0.01 and abs(width2 - (W2 - w2)) < 0.05

# a chamber that is too shallow: the floor film takes part of the width
H_shallow = 40.0
x3, y3, dist3 = distance_map(box_profile(w, W, L), L + H_shallow)
t3 = closure_thickness(y3, dist3, L, w)
width_shallow = empty_width(x3, y3, dist3, t3, L)
assert abs(t3 - w / 2) < 0.01 and width_shallow < void_width - 5

# bowed walls: gentle and sharp; tolerance of two nodes for the stepped wall
bow_result = {}
for bow_length in (300.0, 40.0):
    xb, yb, db = distance_map(bow_profile(w, W, L, bow_length), L + bow_length + 60)
    tb = closure_thickness(yb, db, L, w)
    assert abs(tb - w / 2) < 0.01
    radius = bow_length**2 / (np.pi**2 * (W - w))
    bow_result[bow_length] = (radius, empty_width(xb, yb, db, tb, L))
assert bow_result[300.0][0] > w / 2
assert abs(bow_result[300.0][1] - void_width) < 2 * STEP
assert bow_result[40.0][0] < w / 2
assert bow_result[40.0][1] < void_width - 3

# ---- ballistic transport: hit count and cautious flux estimate ----
rng = np.random.default_rng(7)
beta_test = 0.003
ballistic = []
for gap in (20.0, 10.0):
    perimeter = 2 * L + (W - gap) + 2 * H + W
    mean_hits, side_flux = ballistic_run(gap, L, W, H, beta_test, 20000, rng)
    estimate = flux_ratio(gap, L, perimeter, beta_test)
    # tolerance: at least about five standard errors of the hit count
    assert abs(mean_hits / (perimeter / gap) - 1) < 0.07
    assert estimate < side_flux < 1.0
    ballistic.append((gap, perimeter / gap, mean_hits, estimate, side_flux))

# ---- sizes of the neglected effects ----
pressure = pressure_torr * const.torr
thermal = const.k * temperature
gas_density = pressure / thermal
free_path_um = 1e6 / (np.sqrt(2) * np.pi * (molecule * 1e-9)**2 * gas_density)
silane_mass = 32.12 * const.atomic_mass
arrival = pressure / np.sqrt(2 * np.pi * silane_mass * thermal)
silicon_density = film_density / (28.086 * const.atomic_mass)
beta = rate * 1e-9 / 60 * silicon_density / arrival
assert free_path_um * 1000 > 100 * (L + H)

L_grown = L + w  # the film lengthens the neck by at most w/2 at each end
P_grown = 2 * L_grown + 2 * H + W + W  # upper value of the perimeter
depletion, _err = quad(lambda g: 1 - flux_ratio(g, L_grown, P_grown, beta),
                       1e-9, w, points=[0.3, 1.0, 5.0], limit=200)
depletion_short = np.pi / 2 * np.sqrt(beta * P_grown * L_grown)
assert abs(depletion / depletion_short - 1) < 0.05
trapped = gas_density / silicon_density * void_width / 2
assert trapped < 1e-3 * molecule
total_extra = depletion + molecule + rough_gap

print(f"mouth width w = {w:.0f} nm, chamber width W = {W:.0f} nm")
print(f"neck length L = {L:.0f} nm, chamber height H = {H:.0f} nm")
print(f"temperature = {temperature:.0f} K, silane pressure = {pressure_torr:.1f} Torr")
print(f"growth rate = {rate:.1f} nm/min")
print(f"film thickness at closure, formula = {t_close:.1f} nm")
print(f"film thickness at closure, distance map = {t_map:.2f} nm")
print(f"time to closure = {t_close / rate:.1f} min")
print(f"void width, formula = {void_width:.1f} nm")
print(f"void width, distance map = {width_map:.2f} nm")
print(f"void height on axis, formula = {void_height:.1f} nm")
print(f"void height on axis, distance map = {height_map:.1f} nm")
print(f"second chamber: w = {w2:.0f} nm, W = {W2:.0f} nm, H = {H2:.0f} nm")
print(f"second chamber void width, distance map = {width2:.2f} nm")
print(f"shallow chamber H = {H_shallow:.0f} nm: void width = {width_shallow:.1f} nm")
for bow_length, (radius, width) in bow_result.items():
    print(f"bow length {bow_length:.0f} nm: wall radius = {radius:.0f} nm, "
          f"void width = {width:.1f} nm")
print(f"void width if side coverage is {coverage:.2f} = {W - coverage * w:.1f} nm")
print(f"same, distance map = {width_thin:.2f} nm")
print(f"reaction probability in ballistic test = {beta_test:.3f}")
for gap, expected, found, estimate, side_flux in ballistic:
    print(f"gap {gap:.0f} nm: hits per molecule P/g = {expected:.1f}, "
          f"Monte Carlo = {found:.1f}")
    print(f"gap {gap:.0f} nm: flux ratio, cautious estimate = {estimate:.2f}, "
          f"Monte Carlo = {side_flux:.2f}")
print(f"silane molecule diameter (rough input) = {molecule:.1f} nm")
print(f"mean free path = {free_path_um:.0f} um")
print(f"film density (rough input) = {film_density / 1000:.1f} g/cm3")
print(f"reaction probability from growth rate = {beta:.1e}")
print(f"neck length used for depletion = {L_grown:.0f} nm")
print(f"perimeter used for depletion = {P_grown:.0f} nm")
print(f"extra void width, depletion (upper estimate) = {depletion:.2f} nm")
print(f"same, short formula = {depletion_short:.2f} nm")
print(f"extra void width, molecule size = {molecule:.1f} nm")
print(f"extra void width, roughness (upper value, rough input) = {rough_gap:.1f} nm")
print(f"void width if first contact of rough films sealed the mouth (upper value), distance map = {width_early:.2f} nm")
print(f"film from gas trapped in void = {trapped:.1e} nm")
print(f"sum of extra widths (upper value; roughness can also narrow the void) = {total_extra:.1f} nm")
print(f"upper value of sum relative to void width = {100 * total_extra / void_width:.0f} %")
print("success")
```

Printed output:

```
mouth width w = 60 nm, chamber width W = 80 nm
neck length L = 40 nm, chamber height H = 300 nm
temperature = 823 K, silane pressure = 0.3 Torr
growth rate = 2.0 nm/min
film thickness at closure, formula = 30.0 nm
film thickness at closure, distance map = 30.00 nm
time to closure = 15.0 min
void width, formula = 20.0 nm
void width, distance map = 20.00 nm
void height on axis, formula = 270.0 nm
void height on axis, distance map = 269.5 nm
second chamber: w = 40 nm, W = 110 nm, H = 120 nm
second chamber void width, distance map = 70.00 nm
shallow chamber H = 40 nm: void width = 3.1 nm
bow length 300 nm: wall radius = 456 nm, void width = 20.0 nm
bow length 40 nm: wall radius = 8 nm, void width = 11.0 nm
void width if side coverage is 0.95 = 23.0 nm
same, distance map = 23.00 nm
reaction probability in ballistic test = 0.003
gap 20 nm: hits per molecule P/g = 41.0, Monte Carlo = 41.8
gap 20 nm: flux ratio, cautious estimate = 0.73, Monte Carlo = 0.83
gap 10 nm: hits per molecule P/g = 83.0, Monte Carlo = 84.2
gap 10 nm: flux ratio, cautious estimate = 0.45, Monte Carlo = 0.64
silane molecule diameter (rough input) = 0.4 nm
mean free path = 400 um
film density (rough input) = 2.3 g/cm3
reaction probability from growth rate = 2.5e-06
neck length used for depletion = 100 nm
perimeter used for depletion = 960 nm
extra void width, depletion (upper estimate) = 0.78 nm
same, short formula = 0.78 nm
extra void width, molecule size = 0.4 nm
extra void width, roughness (upper value, rough input) = 2.0 nm
void width if first contact of rough films sealed the mouth (upper value), distance map = 22.00 nm
film from gas trapped in void = 7.1e-07 nm
sum of extra widths (upper value; roughness can also narrow the void) = 3.2 nm
upper value of sum relative to void width = 16 %
success
```
